**Transparency density and temperature in bands and dots**

For one parabolic electron band and one parabolic hole band, the program tests that the density $n_{\rm tr}$ at which gain first appears scales as $T^{d/2}$, where $T$ is temperature and $d=1,2,3$ is the dimension. It counts discrete wavevector states in a periodic box, finds where the largest inversion changes sign, and asserts agreement with the density formula and its exponent. It also asserts the golden-ratio solution for a well with $m_h=2m_e$, where $m_e$ and $m_h$ are the electron and hole masses, and the unchanged exponent when light holes share the bulk edge. For dots, it asserts a transparency occupation of one pair at 200, 300 and 400 K, including when a charging energy correlates the carriers. The lowest finite-well levels are compared with finite differences, and the broadened well is compared with the ideal one in the narrow-line limit. The output gives $8.28\times10^{11}$ cm$^{-2}$ for the ideal well at 300 K and shows how simple models of several neglected effects change this density and its exponent. The subband row counts bound levels only; barrier states would raise its exponent further. The row labelled "symmetric-line artefact" isn't a physical shift: it comes from using the same symmetric line for emission and absorption. With a line that obeys detailed balance, transparency at the edge stays at the ideal density, with exponent 1. For the example dots with excited shells, the number of electrons per dot at transparency rises from 1.55 to 2.56 between 200 and 400 K without a wetting layer, and from 1.56 to 3.29 when each dot's share of the electrons in such a layer is counted. The surrounding GaAs is left out, and its states could raise the 400 K value strongly.

## Numerical verification

```python
"""
Result under test: for one parabolic electron band and one parabolic hole band
in d dimensions (undoped, fixed masses, sharp k-conserving transitions), the
density at which gain first appears is proportional to T**(d/2).  An ideal dot
with one spin-degenerate level per carrier is transparent at one pair, at any T.

Symbols: T temperature (K); kT thermal energy (eV); mu chemical potential from
the band edge into the band (eV); masses in free-electron masses; internal
lengths in angstrom; HB2 = hbar^2/m0 in eV angstrom^2; d dimension.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma

HB2 = const.hbar**2 / const.m_e / const.e * 1e20
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def thermal(T):
    return const.k * T / const.e


def grid(upper):
    return 0.5 * upper * (NODES + 1), 0.5 * upper * WEIGHTS


def fermi_integral(d, x):
    t, w = grid(np.sqrt(max(x, 0.0) + 40.0))
    return 2 / gamma(d / 2) * np.sum(w * t**(d - 1) * expit(x - t*t))


def band(d, mass, edge=0.0):
    """Density per angstrom^d as a function of mu and T."""
    def density(mu, T):
        kT = thermal(T)
        scale = 2 * (mass * kT / (2 * np.pi * HB2))**(d / 2)
        return scale * fermi_integral(d, (mu - edge) / kT)
    return density


def level(states, energy=0.0):
    return lambda mu, T: states * expit((mu - energy) / thermal(T))


def total(parts):
    return lambda mu, T: sum(part(mu, T) for part in parts)


def transparency(T, electrons, holes, split=0.0, acceptors=0.0):
    """Electron mu and density when mu_e + mu_h equals split."""
    def charge(mu):
        return electrons(mu, T) + acceptors - holes(split - mu, T)
    mu = brentq(charge, -1.0, 1.0, xtol=1e-14)
    return mu, electrons(mu, T)


def exponent(density, low=250.0, high=350.0):
    return np.log(density(high) / density(low)) / np.log(high / low)


# Rough GaAs-like parameters; hole mass is in-plane for the well
m_e = 0.067
m_hole = {1: 0.20, 2: 0.20, 3: 0.45}
temperatures = (200.0, 300.0, 400.0)
names = {1: "wire", 2: "well", 3: "bulk"}


# Gain onset from discrete k states in a fixed periodic box
def lattice_onset(d, T):
    nmax = 80
    dk = 0.35 * np.sqrt(2 * m_e * thermal(200.0) / HB2)
    one_axis = np.bincount(np.arange(-nmax, nmax + 1)**2).astype(float)
    counts = one_axis.copy()
    for _ in range(d - 1):
        counts = np.convolve(counts, one_axis)[:nmax**2 + 1]
    shells = np.flatnonzero(counts > 0.5)
    counts = np.rint(counts[shells])
    kT = thermal(T)
    energy_e = HB2 * dk**2 * shells / (2 * m_e)
    energy_h = HB2 * dk**2 * shells / (2 * m_hole[d])
    volume = (2 * np.pi / dk)**d

    def chemical_potential(n, energy):
        def excess(mu):
            return 2*np.sum(counts*expit((mu - energy)/kT))/volume/n - 1
        return brentq(excess, -1.0, 2.0, xtol=1e-13)

    def largest_inversion(log_n):
        n = np.exp(log_n)
        mu_e = chemical_potential(n, energy_e)
        mu_h = chemical_potential(n, energy_h)
        return np.max(expit((mu_e - energy_e) / kT)
                      + expit((mu_h - energy_h) / kT) - 1)

    scale = 2 * (m_e * kT / (2 * np.pi * HB2))**(d / 2)
    root = brentq(largest_inversion, np.log(0.2*scale), np.log(5*scale),
                  xtol=1e-11)
    return np.exp(root)


print("INPUTS (rough GaAs-like values)")
print(f"electron mass {m_e:.3f} m0")
print(f"hole mass: bulk {m_hole[3]:.2f}, well and wire {m_hole[2]:.2f} m0")
for T in temperatures:
    print(f"kT at {T:.0f} K = {thermal(T):.5f} eV")

print("IDEAL BANDS")
for d in (1, 2, 3):
    electrons, holes = band(d, m_e), band(d, m_hole[d])
    solved = [transparency(T, electrons, holes) for T in temperatures]
    reduced = [mu / thermal(T) for (mu, _), T in zip(solved, temperatures)]
    densities = [n for _, n in solved]
    assert np.ptp(reduced) < 1e-8
    counted = [lattice_onset(d, T) for T in temperatures]
    assert np.allclose(counted, densities, rtol=1e-5, atol=0)
    counted_power = np.log(counted[2] / counted[0]) / np.log(2)
    assert abs(counted_power - d / 2) < 2e-5
    values = ", ".join(f"{n * 1e8**d:.3e}" for n in densities)
    print(f"{names[d]} d={d}: x*={reduced[1]:.4f}, "
          f"F_d(x*)={fermi_integral(d, reduced[1]):.4f}")
    print(f"  n_tr at 200,300,400 K: {values} cm^-{d}")
    print(f"  n_tr at 300 K: {densities[1]:.3e} angstrom^-{d}")
    print(f"  exponent from counted k states: {counted_power:.5f}")

# Two-dimensional case with hole mass twice the electron mass
golden = (1 + np.sqrt(5)) / 2
mu, n = transparency(300.0, band(2, m_e), band(2, 2 * m_e))
assert abs(np.exp(mu / thermal(300.0)) - golden) < 1e-8
assert np.isclose(n, 2*np.log(golden)*m_e*thermal(300.0)/(np.pi*HB2),
                  rtol=1e-8, atol=0)
print(f"well with m_h=2m_e: exp(x*)={np.exp(mu / thermal(300.0)):.6f}")

# Heavy and light holes with a common bulk edge retain the power
m_light = 0.08
bulk_holes = total([band(3, m_hole[3]), band(3, m_light)])


def two_hole_bulk(T):
    return transparency(T, band(3, m_e), bulk_holes)[1]


assert abs(exponent(two_hole_bulk) - 1.5) < 1e-7
print(f"bulk plus light holes ({m_light:.2f} m0): "
      f"{two_hole_bulk(300.0)*1e24:.3e} cm^-3")
print(f"  exponent {exponent(two_hole_bulk):.5f}")


# Finite-well levels: phase condition checked by finite differences
def well_levels(mass, depth, width):
    k0 = np.sqrt(2 * mass * depth / HB2)
    found = []
    n = 1
    while k0 * width > (n - 1) * np.pi:
        k = brentq(lambda q: q*width - n*np.pi + 2*np.arcsin(q/k0), 0, k0)
        found.append(HB2 * k*k / (2 * mass))
        n += 1
    return np.array(found)


width_nm, depth_e, depth_h = 8.0, 0.23, 0.13
mz_heavy, mz_light = 0.35, 0.09
width = 10 * width_nm
step = 0.25
z = (np.arange(1600) + 0.5) * step - 200


def grid_levels(mass, depth, number):
    hop = HB2 / (2 * mass * step**2)
    diagonal = 2 * hop + np.where(abs(z) < width / 2, 0.0, depth)
    return eigh_tridiagonal(diagonal, -hop * np.ones(len(z) - 1),
                            eigvals_only=True, select='i',
                            select_range=(0, number - 1))


e_levels = well_levels(m_e, depth_e, width)
hh_levels = well_levels(mz_heavy, depth_h, width)
lh_levels = well_levels(mz_light, depth_h, width)
for mass, depth, found in ((m_e, depth_e, e_levels),
                           (mz_heavy, depth_h, hh_levels),
                           (mz_light, depth_h, lh_levels)):
    # Compare at most the two lowest levels of each kind
    count = min(2, len(found))
    assert np.allclose(grid_levels(mass, depth, count), found[:count],
                       rtol=0, atol=3e-4)

electrons, holes = band(2, m_e), band(2, m_hole[2])
many_e = total([band(2, m_e, E - e_levels[0]) for E in e_levels])
many_h = total([band(2, m_hole[2], E - hh_levels[0])
                for E in np.concatenate((hh_levels, lh_levels))])

alpha = 0.6        # Kane nonparabolicity, 1/eV


def kane_electrons(mu, T):
    """Count k states with E(1 + alpha E) = hbar^2 k^2/(2m)."""
    top = max(mu, 0.0) + 40 * thermal(T)
    k, w = grid(np.sqrt(2 * m_e * top * (1 + alpha * top) / HB2))
    parabolic = HB2 * k*k / (2 * m_e)
    energy = (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)
    return np.sum(w * k * expit((mu - energy) / thermal(T))) / np.pi


gap, gap_slope = 1.42, -0.00045    # eV and eV/K, electron mass follows gap


def warm_electrons(mu, T):
    mass = m_e * (1 + gap_slope * (T - 300.0) / gap)
    return band(2, mass)(mu, T)


def ideal_well(T):
    return transparency(T, electrons, holes)[1]


def broadened_well(T, line):
    """Zero net edge rate with one sech line for emission and absorption.

    This line model violates detailed balance, so its shift is an artefact.
    """
    kT = thermal(T)
    energy, w = grid(30 * line)
    shape = w / np.cosh(energy / line)
    mh = m_hole[2]
    energy_e = energy * mh / (m_e + mh)
    energy_h = energy * m_e / (m_e + mh)

    def net(log_n):
        n = np.exp(log_n)
        mu_e = kT * np.log(np.expm1(np.pi * HB2 * n / (m_e * kT)))
        mu_h = kT * np.log(np.expm1(np.pi * HB2 * n / (mh * kT)))
        inversion = (expit((mu_e - energy_e) / kT)
                     + expit((mu_h - energy_h) / kT) - 1)
        return np.sum(shape * inversion) / np.sum(shape)

    start = np.log(ideal_well(T))
    return np.exp(brentq(net, start - 3, start + 3, xtol=1e-12))


assert np.isclose(broadened_well(300.0, 1e-6), ideal_well(300.0), rtol=1e-3,
                  atol=0)

line, detuning, acceptors_cm = 0.007, 0.020, 5e11
other_mass = 0.11
effects = [
    ("ideal well", ideal_well, 0),
    ("higher subbands + light holes",
     lambda T: transparency(T, many_e, many_h)[1], 1),
    ("nonparabolic electrons",
     lambda T: transparency(T, kane_electrons, holes)[1], 1),
    ("acceptors",
     lambda T: transparency(T, electrons, holes,
                            acceptors=acceptors_cm * 1e-16)[1], 1),
    ("electron mass follows gap",
     lambda T: transparency(T, warm_electrons, holes)[1], -1),
    ("symmetric-line artefact", lambda T: broadened_well(T, line), -1),
    ("photon above edge",
     lambda T: transparency(T, electrons, holes, split=detuning)[1], -1),
    ("other in-plane hole mass",
     lambda T: transparency(T, electrons, band(2, other_mass))[1], 0),
]
print("WELL: NEGLECTED EFFECTS, ONE AT A TIME")
print(f"width {width_nm:.1f} nm; depths {depth_e:.2f}, {depth_h:.2f} eV")
print(f"growth masses: heavy {mz_heavy:.2f}, light {mz_light:.2f} m0")
for label, found in (("electron", e_levels), ("heavy-hole", hh_levels),
                     ("light-hole", lh_levels)):
    print(f"{label} levels: " + ", ".join(f"{E:.4f}" for E in found) + " eV")
print(f"alpha {alpha:.1f} /eV; sech width {line:.3f} eV; "
      f"detuning {detuning:.3f} eV")
print(f"acceptors {acceptors_cm:.1e} cm^-2; other mass {other_mass:.2f} m0")
print(f"gap {gap:.2f} eV; gap slope {gap_slope:.5f} eV/K")
print("columns: n_tr(300 K) in cm^-2, exponent over 250-350 K")
for label, density, sign in effects:
    power = exponent(density)
    if sign == 0:
        assert abs(power - 1) < 1e-7
    else:
        assert sign * (power - 1) > 1e-4
    print(f"{label}: {density(300.0)*1e16:.3e}, {power:.4f}")


# Dots: thermal levels, unequal degeneracies, and charging correlations
def charged_dot(T, charging):
    configurations = np.array(list(itertools.product((0, 1), repeat=4)))
    e, h = configurations[:, :2], configurations[:, 2:]
    number_e, number_h = e.sum(axis=1), h.sum(axis=1)
    cost = 0.5 * charging * (number_e - number_h)**2

    def probabilities(mu):
        log_weight = (mu * (number_e + number_h) - cost) / thermal(T)
        weight = np.exp(log_weight - log_weight.max())
        return weight / weight.sum()

    emission = (e * h).sum(axis=1)
    absorption = ((1 - e) * (1 - h)).sum(axis=1)
    mu = brentq(lambda m: probabilities(m) @ (emission - absorption),
                -0.31, 0.37, xtol=1e-14)
    p = probabilities(mu)
    return p @ number_e, p @ number_h, p @ (e[:, 0] * h[:, 0])


charging = 0.020
print("DOTS (rough InAs/GaAs values)")
for T in temperatures:
    ideal = transparency(T, level(2), level(2))[1]
    unequal = transparency(T, level(2), level(4))[1]
    number_e, number_h, both = charged_dot(T, charging)
    assert abs(ideal - 1) < 1e-9
    assert abs(unequal - 2 * 4 / (2 + 4)) < 1e-9
    assert abs(number_e - 1) < 1e-9 and abs(number_h - 1) < 1e-9
    assert both > 0.25
    print(f"{T:.0f} K: ideal {ideal:.4f}, g=2,4 {unequal:.4f}, "
          f"charged {number_e:.4f} per dot")
    print(f"  charged: P(electron and hole in a pair state) {both:.4f}")

shell_e, shell_h = (0.060, 0.120), (0.020, 0.040)
wet_e, wet_h = 0.18, 0.10
dot_density_cm = 5e10
area = 1e16 / dot_density_cm
dot_e = total([level(2), level(4, shell_e[0]), level(6, shell_e[1])])
dot_h = total([level(2), level(4, shell_h[0]), level(6, shell_h[1])])


def with_layer(dot, mass, edge):
    layer = band(2, mass, edge)
    return lambda mu, T: dot(mu, T) + area * layer(mu, T)


wet_dot_e = with_layer(dot_e, m_e, wet_e)
wet_dot_h = with_layer(dot_h, m_hole[2], wet_h)
print(f"charging {charging:.3f} eV; dot density {dot_density_cm:.1e} cm^-2")
print(f"shells (4,6 states): e {shell_e[0]:.3f},{shell_e[1]:.3f}; "
      f"h {shell_h[0]:.3f},{shell_h[1]:.3f} eV")
print(f"wetting-layer edges: e {wet_e:.2f}, h {wet_h:.2f} eV")
shell_values, wet_values = [], []
for T in temperatures:
    shell_values.append(transparency(T, dot_e, dot_h)[1])
    wet_values.append(transparency(T, wet_dot_e, wet_dot_h)[1])
    print(f"{T:.0f} K electrons per dot: shells {shell_values[-1]:.4f}, "
          f"plus layer {wet_values[-1]:.4f}")
assert np.all(np.diff(shell_values) > 0)
assert np.all(np.diff(wet_values) > 0)
assert np.all(np.array(wet_values) > np.array(shell_values))

print("done: every assertion held")
```

It prints:

```
INPUTS (rough GaAs-like values)
electron mass 0.067 m0
hole mass: bulk 0.45, well and wire 0.20 m0
kT at 200 K = 0.01723 eV
kT at 300 K = 0.02585 eV
kT at 400 K = 0.03447 eV
IDEAL BANDS
wire d=1: x*=0.4355, F_d(x*)=0.7804
  n_tr at 200,300,400 K: 7.665e+05, 9.387e+05, 1.084e+06 cm^-1
  n_tr at 300 K: 9.387e-03 angstrom^-1
  exponent from counted k states: 0.50000
well d=2: x*=0.7610, F_d(x*)=1.1444
  n_tr at 200,300,400 K: 5.520e+11, 8.280e+11, 1.104e+12 cm^-2
  n_tr at 300 K: 8.280e-05 angstrom^-2
  exponent from counted k states: 1.00000
bulk d=3: x*=1.8468, F_d(x*)=2.6044
  n_tr at 200,300,400 K: 6.170e+17, 1.133e+18, 1.745e+18 cm^-3
  n_tr at 300 K: 1.133e-06 angstrom^-3
  exponent from counted k states: 1.50000
well with m_h=2m_e: exp(x*)=1.618034
bulk plus light holes (0.08 m0): 1.163e+18 cm^-3
  exponent 1.50000
WELL: NEGLECTED EFFECTS, ONE AT A TIME
width 8.0 nm; depths 0.23, 0.13 eV
growth masses: heavy 0.35, light 0.09 m0
electron levels: 0.0443, 0.1629 eV
heavy-hole levels: 0.0111, 0.0434, 0.0933 eV
light-hole levels: 0.0302, 0.1067 eV
alpha 0.6 /eV; sech width 0.007 eV; detuning 0.020 eV
acceptors 5.0e+11 cm^-2; other mass 0.11 m0
gap 1.42 eV; gap slope -0.00045 eV/K
columns: n_tr(300 K) in cm^-2, exponent over 250-350 K
ideal well: 8.280e+11, 1.0000
higher subbands + light holes: 1.082e+12, 1.2532
nonparabolic electrons: 8.475e+11, 1.0224
acceptors: 6.433e+11, 1.2568
electron mass follows gap: 8.280e+11, 0.9451
symmetric-line artefact: 9.236e+11, 0.8897
photon above edge: 1.069e+12, 0.7530
other in-plane hole mass: 6.366e+11, 1.0000
DOTS (rough InAs/GaAs values)
200 K: ideal 1.0000, g=2,4 1.3333, charged 1.0000 per dot
  charged: P(electron and hole in a pair state) 0.2922
300 K: ideal 1.0000, g=2,4 1.3333, charged 1.0000 per dot
  charged: P(electron and hole in a pair state) 0.2832
400 K: ideal 1.0000, g=2,4 1.3333, charged 1.0000 per dot
  charged: P(electron and hole in a pair state) 0.2772
charging 0.020 eV; dot density 5.0e+10 cm^-2
shells (4,6 states): e 0.060,0.120; h 0.020,0.040 eV
wetting-layer edges: e 0.18, h 0.10 eV
200 K electrons per dot: shells 1.5451, plus layer 1.5614
300 K electrons per dot: shells 2.0586, plus layer 2.2463
400 K electrons per dot: shells 2.5571, plus layer 3.2907
done: every assertion held
```
